# Comment: Does a larger energy release always speed up charge capture?: a program that tests the result

```python
"""Classical barrier and multiphonon rate of charge capture at a defect.

Result under test: for two equal parabolas the capture barrier is
    E_b = (L - D)**2 / (4 L),
so it vanishes at D = L and rises again for D > L (inverted regime).
D: energy released between the minima, from the occupied carrier level (eV)
L: reorganisation energy on the final curve at the initial geometry (eV)
u: coordinate in units of the displacement between the minima
r: final curvature divided by initial curvature
G: thermally averaged density of energy-conserving transitions (1/eV)
The rate between two electronic states is (2 pi/hbar) |V|^2 G.
Material parameters are rough values for a hole trap in SiO2 on 4H-SiC.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ive

q = const.e
hbar = const.hbar
k_ev = const.k / q
L = 2.0
phonon = 0.05
hard_phonon = 0.10
T = 300.0
T_hot = 450.0
kT = k_ev * T
releases = (1.0, 2.0, 3.0)


def curve_polynomials(D, r=1.0):
    initial = np.array([L / r, 0.0, 0.0])
    final = L * np.array([1.0, -2.0, 1.0]) - np.array([0.0, 0.0, D])
    return initial, final


def crossing(D, r=1.0):
    """Lowest crossing of the two curves: position and energy."""
    initial, final = curve_polynomials(D, r)
    roots = np.roots(final - initial)
    real = roots[np.abs(roots.imag) < 1e-10].real
    if len(real) == 0:
        return None
    energies = np.polyval(initial, real)
    best = np.argmin(energies)
    return real[best], energies[best]


def barrier_formula(D):
    return (L - D) ** 2 / (4 * L)


def G_classical(D, temperature=T):
    thermal = k_ev * temperature
    return (np.exp(-barrier_formula(D) / thermal)
            / np.sqrt(4 * np.pi * L * thermal))


def G_quantum(D, temperature=T, quantum=phonon):
    """Line shape at a release equal to a whole number of phonons."""
    p = int(round(D / quantum))
    assert abs(p * quantum - D) < 1e-9
    S = L / quantum
    n = 1 / np.expm1(quantum / (k_ev * temperature))
    x = 2 * S * np.sqrt(n * (n + 1))
    exponent = x - S * (2 * n + 1) + 0.5 * p * np.log((n + 1) / n)
    return np.exp(exponent) * ive(abs(p), x) / quantum


# Barrier, crossing position and reverse barrier from the curves themselves.
for D in (-0.2, 0.5, 1.0, 1.9, 2.0, 2.6, 3.0, 4.0):
    u_cross, energy = crossing(D)
    assert abs(energy - barrier_formula(D)) < 1e-10
    assert abs(u_cross - (L - D) / (2 * L)) < 1e-10
    final = curve_polynomials(D)[1]
    final_minimum = np.polyval(final, 1.0)
    reverse = np.polyval(final, u_cross) - final_minimum
    assert abs(reverse - barrier_formula(D) - D) < 1e-10
assert crossing(1.0)[0] > 0 > crossing(3.0)[0]

# Classical rate: Boltzmann average with a narrow energy window.
u_grid = np.linspace(-3, 3, 200001)
window = 0.002
for D in releases:
    initial, final = curve_polynomials(D)
    V_i = np.polyval(initial, u_grid)
    gap = np.polyval(final, u_grid) - V_i
    weight = np.exp(-V_i / kT)
    delta = np.exp(-0.5 * (gap / window) ** 2)
    delta /= window * np.sqrt(2 * np.pi)
    average = np.sum(weight * delta) / np.sum(weight)
    # The finite window itself changes the average by about 1e-4.
    assert abs(average / G_classical(D) - 1) < 1e-3

# Quantum line shape: diagonalise the displaced oscillator and sum overlaps.
size = 420
S_main = L / phonon
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
H_final = np.diag(np.arange(size) + S_main)
H_final = H_final - np.sqrt(S_main) * (ladder + ladder.T)
levels, states = np.linalg.eigh(H_final)
assert np.max(np.abs(levels[:121] - np.arange(121))) < 1e-7
for temperature in (T, T_hot):
    boltz = np.exp(-phonon / (k_ev * temperature))
    for D in (-0.2, 1.0, 1.9, 2.0, 2.8, 3.0):
        p = int(round(D / phonon))
        total = 0.0
        for m in range(max(0, -p), 61):
            total += (1 - boltz) * boltz**m * states[m, m + p] ** 2
        assert abs(total / phonon / G_quantum(D, temperature) - 1) < 1e-5

# Detailed balance, and the classical limit at a formal high temperature.
for D in releases:
    balance = G_quantum(-D) / G_quantum(D)
    assert abs(balance / np.exp(-D / kT) - 1) < 1e-8
    # At 3000 K the remaining quantum corrections are below one per cent.
    assert abs(G_quantum(D, 3000.0) / G_classical(D, 3000.0) - 1) < 0.01

# Unequal curvatures keep the zero at D = L and the rise beyond it.
for r in (0.8, 1.2):
    assert crossing(L, r)[1] < 1e-10
    rise = [crossing(D, r)[1] for D in (2.2, 2.6, 3.0, 3.4)]
    assert rise[0] > 0 and np.all(np.diff(rise) > 0)
last_crossing = L / (1 - 0.8)
assert crossing(last_crossing - 0.01, 0.8) is not None
assert crossing(last_crossing + 0.01, 0.8) is None

# Tunnelling softens the inverted regime without removing the slowdown.
slow_classical = G_classical(3.0) / G_classical(2.0)
slow_quantum = G_quantum(3.0) / G_quantum(2.0)
slow_hot = G_quantum(3.0, T_hot) / G_quantum(2.0, T_hot)
slow_hard = (G_quantum(3.0, T, hard_phonon)
             / G_quantum(2.0, T, hard_phonon))
assert slow_classical < slow_quantum < slow_hard < 1
assert slow_quantum < slow_hot < 1


def activation(rate_function, D):
    """Apparent activation energy, -d ln(G) / d(1/kT)."""
    t_low, t_high = T - 0.5, T + 0.5
    change = np.log(rate_function(D, t_high) / rate_function(D, t_low))
    return change / (1 / (k_ev * t_low) - 1 / (k_ev * t_high))


act_classical = activation(G_classical, 3.0)
act_quantum = activation(G_quantum, 3.0)
assert 0 < act_quantum < act_classical

# Second band: electron emission to the conduction-band edge.
gap_SiC, gap_Si = 3.2, 1.1
second_SiC = G_quantum(3.0 - gap_SiC) / G_quantum(3.0)
second_Si = G_quantum(3.0 - gap_Si) / G_quantum(3.0)
assert second_SiC < 1e-3 and second_Si > 1

# Bias example and neglected effects; fields in V/m, lengths in m.
# The capture ratios leave out hole confinement, which shifts the hole level
# and raises the hole density at the oxide. With it, capture by the hard
# phonon mode speeds up slightly with field instead of slowing down.
depth = 1.0e-9
F_low, F_high = 4.0e8, 6.0e8
F_breakdown = 1.0e9
level_flat = 2.4
D_low = level_flat + F_low * depth
D_high = level_flat + F_high * depth
assert F_high < F_breakdown
bias_classical = G_classical(D_high) / G_classical(D_low)
bias_quantum = G_quantum(D_high) / G_quantum(D_low)
bias_hard = (G_quantum(D_high, T, hard_phonon)
             / G_quantum(D_low, T, hard_phonon))

hole_barrier = 2.9
oxide_mass = 0.5 * const.m_e
hole_mass = 1.0 * const.m_e
eps_oxide, eps_SiC = 3.9, 9.7


def tunnelling_factor(field):
    def decay(x):
        height = q * (hole_barrier - field * x)
        return np.sqrt(2 * oxide_mass * height) / hbar
    return np.exp(-2 * quad(decay, 0, depth)[0])


def sheet_density(field):
    return eps_oxide * const.epsilon_0 * field / q


def subband(field):
    """Triangular well with the mean field of the hole layer."""
    mean_field = 0.5 * field * eps_oxide / eps_SiC
    scale = (hbar**2 / (2 * hole_mass)) ** (1 / 3)
    return 2.33811 * scale * (q * mean_field) ** (2 / 3) / q


electronic_gain = tunnelling_factor(F_high) / tunnelling_factor(F_low)
density_gain = sheet_density(F_high) / sheet_density(F_low)
bias_total = bias_quantum * electronic_gain * density_gain
bias_total_hard = bias_hard * electronic_gain * density_gain
assert bias_quantum < 1 and bias_total < 1

# Thermal and degenerate spread of holes in one two-dimensional subband.
states_per_ev = hole_mass * q / (np.pi * hbar**2)
filling = sheet_density(F_high) / (states_per_ev * kT)
fermi = kT * np.log(np.expm1(filling))
eps = np.linspace(0, 40 * kT, 20001)
occupation = 1 / (np.exp((eps - fermi) / kT) + 1)
recovered = states_per_ev * np.trapezoid(occupation, eps) if hasattr(
    np, "trapezoid") else states_per_ev * np.trapz(occupation, eps)
assert abs(recovered / sheet_density(F_high) - 1) < 1e-4
spread = (np.sum(occupation * G_classical(3.0 + eps))
          / np.sum(occupation) / G_classical(3.0))

print(f"Reorganisation energy L: {L:.2f} eV")
print(f"Phonon energy: {phonon:.3f} eV; Huang-Rhys factor: {S_main:.0f}")
print(f"Temperature: {T:.0f} K; kT: {kT:.5f} eV")
for D in releases:
    print(f"Release {D:.1f} eV: crossing u = {crossing(D)[0]:.3f}")
    print(f"  classical barrier: {crossing(D)[1]:.4f} eV")
    print(f"  reverse barrier: {crossing(D)[1] + D:.4f} eV")
    print(f"  classical G: {G_classical(D):.5f} 1/eV")
    print(f"  quantum G: {G_quantum(D):.5f} 1/eV")
print(f"G(3 eV)/G(2 eV), classical, 300 K: {slow_classical:.5f}")
print(f"G(3 eV)/G(2 eV), quantum, 300 K: {slow_quantum:.5f}")
print(f"G(3 eV)/G(2 eV), quantum, {T_hot:.0f} K: {slow_hot:.5f}")
print(f"Same at 300 K, phonon {hard_phonon:.2f} eV: {slow_hard:.5f}")
print(f"Activation energy at 3 eV, classical G: {act_classical:.4f} eV")
print(f"Activation energy at 3 eV, quantum G: {act_quantum:.4f} eV")
for r in (0.8, 1.2):
    print(f"Barrier at 3 eV, curvature ratio {r}: {crossing(3.0, r)[1]:.4f} eV")
print(f"Last crossing for curvature ratio 0.8: {last_crossing:.1f} eV")
for name, gap in (("4H-SiC", gap_SiC), ("Si", gap_Si)):
    print(f"{name}: rough gap {gap:.1f} eV, second release {3-gap:.1f} eV")
    print(f"  second-path barrier: {crossing(3.0 - gap)[1]:.5f} eV")
print(f"Second path/direct path per state, 4H-SiC: {second_SiC:.2e}")
print(f"Second path/direct path per state, Si: {second_Si:.1f}")
print(f"Trap depth: {depth*1e9:.1f} nm; zero-field release: {level_flat} eV")
print(f"Oxide fields: {F_low/1e8:.0f} and {F_high/1e8:.0f} MV/cm")
print(f"Rough breakdown field: {F_breakdown/1e8:.0f} MV/cm")
print(f"Releases at these fields: {D_low:.2f} and {D_high:.2f} eV")
print(f"Barriers: {crossing(D_low)[1]:.4f}, {crossing(D_high)[1]:.4f} eV")
print(f"Field-driven G ratio, classical: {bias_classical:.4f}")
print(f"Field-driven G ratio, quantum: {bias_quantum:.4f}")
print(f"Hole barrier: {hole_barrier} eV; oxide mass: 0.5 electron masses")
print(f"Electronic tunnelling gain: {electronic_gain:.3f}")
print(f"Hole density gain: {density_gain:.3f}")
print(f"Capture ratio without hole confinement: {bias_total:.3f}")
print(f"Capture ratio without hole confinement, hard phonon: {bias_total_hard:.3f}")
print(f"Hole density at high field: {sheet_density(F_high)/1e4:.2e} 1/cm2")
print(f"Hole Fermi energy from subband edge: {fermi:.4f} eV")
print(f"Carrier-spread factor at 3 eV, classical: {spread:.3f}")
print(f"Subband shifts: {subband(F_low):.3f}, {subband(F_high):.3f} eV")
print("verified")
```

Output:

```
Reorganisation energy L: 2.00 eV
Phonon energy: 0.050 eV; Huang-Rhys factor: 40
Temperature: 300 K; kT: 0.02585 eV
Release 1.0 eV: crossing u = 0.250
  classical barrier: 0.1250 eV
  reverse barrier: 1.1250 eV
  classical G: 0.00986 1/eV
  quantum G: 0.02052 1/eV
Release 2.0 eV: crossing u = 0.000
  classical barrier: 0.0000 eV
  reverse barrier: 2.0000 eV
  classical G: 1.24060 1/eV
  quantum G: 1.09081 1/eV
Release 3.0 eV: crossing u = -0.250
  classical barrier: 0.1250 eV
  reverse barrier: 3.1250 eV
  classical G: 0.00986 1/eV
  quantum G: 0.03128 1/eV
G(3 eV)/G(2 eV), classical, 300 K: 0.00794
G(3 eV)/G(2 eV), quantum, 300 K: 0.02868
G(3 eV)/G(2 eV), quantum, 450 K: 0.06238
Same at 300 K, phonon 0.10 eV: 0.10173
Activation energy at 3 eV, classical G: 0.1121 eV
Activation energy at 3 eV, quantum G: 0.0384 eV
Barrier at 3 eV, curvature ratio 0.8: 0.1669 eV
Barrier at 3 eV, curvature ratio 1.2: 0.1000 eV
Last crossing for curvature ratio 0.8: 10.0 eV
4H-SiC: rough gap 3.2 eV, second release -0.2 eV
  second-path barrier: 0.60500 eV
Si: rough gap 1.1 eV, second release 1.9 eV
  second-path barrier: 0.00125 eV
Second path/direct path per state, 4H-SiC: 1.13e-08
Second path/direct path per state, Si: 34.1
Trap depth: 1.0 nm; zero-field release: 2.4 eV
Oxide fields: 4 and 6 MV/cm
Rough breakdown field: 10 MV/cm
Releases at these fields: 2.80 and 3.00 eV
Barriers: 0.0800, 0.1250 eV
Field-driven G ratio, classical: 0.1754
Field-driven G ratio, quantum: 0.2958
Hole barrier: 2.9 eV; oxide mass: 0.5 electron masses
Electronic tunnelling gain: 1.254
Hole density gain: 1.500
Capture ratio without hole confinement: 0.556
Capture ratio without hole confinement, hard phonon: 0.885
Hole density at high field: 1.29e+13 1/cm2
Hole Fermi energy from subband edge: 0.0217 eV
Carrier-spread factor at 3 eV, classical: 0.738
Subband shifts: 0.147, 0.192 eV
verified
```
